# Harmonic permittivity averages and normal displacement at an interface between mesh nodes

## The situation

In a thin-film transistor, 20 nm of SiO₂ lies under 30 nm of amorphous In-Ga-Zn-O (IGZO). A mesh of eight equal cells through this stack has nodes at 18.75 nm and 25 nm, and the interface, at 20 nm, falls between them. The edge joining these nodes crosses two permittivities, but the discrete Poisson equation needs one number for it. Which number makes the computed flux equal to the normal displacement on both sides of the interface, and what happens if there is charge on the edge?

The algebra is in atomic units, with $\varepsilon=\varepsilon_r/4\pi$. The $x$ axis points from gate to source, $\phi$ is the electrostatic potential, and

$$D=-\varepsilon\,\phi',\qquad D'=\rho .$$

A sheet charge $\sigma$ at the interface gives $D_+-D_-=\sigma$. Both end potentials are fixed. Until stated otherwise, all quantities depend on $x$ alone. Edge $i$ joins $x_i$ to $x_{i+1}$ and has length $h$.

## Stage 1: one edge, no charge

Let the interface lie at distance $a$ from the left node and $b=h-a$ from the right node, with $\varepsilon_1$ on the left and $\varepsilon_2$ on the right. Without charge, $D$ is constant along the edge. The potential falls by $Da/\varepsilon_1$ in the first material and by $Db/\varepsilon_2$ in the second, so

$$\phi_i-\phi_{i+1}=D\,R_i,\qquad R_i=\frac{a}{\varepsilon_1}+\frac{b}{\varepsilon_2}.$$

Define the edge flux $F_i=(\phi_i-\phi_{i+1})/R_i$. Written in the usual two-point form,

$$F_i=\varepsilon_h\,\frac{\phi_i-\phi_{i+1}}{h},\qquad \varepsilon_h=\frac{h}{a/\varepsilon_1+b/\varepsilon_2}.$$

This is the harmonic average weighted by length, and $F_i=D_-=D_+$.

**Limits.** For $a=b$ it becomes $2\varepsilon_1\varepsilon_2/(\varepsilon_1+\varepsilon_2)$, so the equal-weight formula belongs to an interface midway between the nodes. For $\varepsilon_2\to\infty$ the second material behaves as a conductor: $F_i\to\varepsilon_1(\phi_i-\phi_{i+1})/a$, the whole drop across the first material. An arithmetic average would diverge here.

In the example $a=1.25$ nm and $b=5$ nm. In units of $1/\varepsilon_0$, $R_i=1.25/3.9+5/10=0.8205$ nm, and the relative $\varepsilon_h$ is $6.25/0.8205=7.617$.

## Stage 2: what conservation does and does not give

Integrating $D'=\rho$ over a box around node $i$ says that the flux out minus the flux in equals the charge inside. In discrete form,

$$F_i-F_{i-1}=q_i .$$

The flux leaving one box enters the next because both boxes use the same number $F_i$. This is true for any average of the permittivity. The harmonic average therefore does not create continuity of flux; it supplies the right relation between the flux and the potential drop.

To see the cost of another average, take a charge-free stack. All edges carry one flux $F$, and summing the drops gives $F\sum_k R_k=\phi_0-\phi_N$. Let $R=\sum_kR_k$, and let a wrong average $\varepsilon_w$ change the resistance of the interface edge by

$$\Delta R_i=h\left(\frac1{\varepsilon_w}-\frac1{\varepsilon_h}\right).$$

With the end potentials held fixed,

$$\frac{F_{\rm wrong}}{D}=\frac{R}{R+\Delta R_i}.$$

At fixed $a/h$ both averages are independent of $h$, so the error is of first order in $h$.

For the stack, $R=20/3.9+30/10=8.128$ nm in units of $1/\varepsilon_0$. The equal-weight harmonic average, 5.61, gives an edge resistance of $6.25/5.61=1.114$ nm, hence $\Delta R_i=0.293$ nm and a flux error of $-3.5\%$. The length-weighted arithmetic average, 8.78, gives $+1.4\%$, and the equal-weight arithmetic average, 6.95, gives $-1.0\%$.

The equal-weight arithmetic average does better here than the equal-weight harmonic one. The reason is the interface position. With $\theta=a/h$, the arithmetic value is correct when

$$\frac{\theta}{\varepsilon_1}+\frac{1-\theta}{\varepsilon_2}=\frac{2}{\varepsilon_1+\varepsilon_2}.$$

Moving $1/\varepsilon_2$ to the right gives

$$\theta\,\frac{\varepsilon_2-\varepsilon_1}{\varepsilon_1\varepsilon_2}=\frac{\varepsilon_2-\varepsilon_1}{\varepsilon_2(\varepsilon_1+\varepsilon_2)},\qquad \theta=\frac{\varepsilon_1}{\varepsilon_1+\varepsilon_2}=0.28 .$$

The mesh has $\theta=0.20$, closer to 0.28 than to the 0.50 at which the equal-weight harmonic value is correct.

## Stage 3: charge on the edge

Now let $\varepsilon(x)$ be any positive bounded function, bounded away from zero, and allow charge between the nodes, including sheets. No sheet lies on a node. The edge resistance is $R_i=\int_{x_i}^{x_{i+1}}dx/\varepsilon$. Integrating $\phi'=-D/\varepsilon$ gives

$$F_i=\frac{\phi_i-\phi_{i+1}}{R_i}=\frac1{R_i}\int_{x_i}^{x_{i+1}}\frac{D(x)}{\varepsilon(x)}\,dx .$$

The edge flux is the mean of $D$ with weight $1/\varepsilon$. It need no longer equal $D$ at the interface. To recover the local value, write $D_i$ for the displacement at the left node and

$$D(x)=D_i+Q_i(x),\qquad Q_i(x)=\int_{x_i}^{x}\rho(y)\,dy .$$

Insert this in the mean and exchange the order of integration over $x_i<y<x<x_{i+1}$:

$$F_i=D_i+\int_{x_i}^{x_{i+1}}\rho(y)\,w_i(y)\,dy,\qquad w_i(y)=\frac1{R_i}\int_y^{x_{i+1}}\frac{dx}{\varepsilon(x)} .$$

Call the last charge integral $A_i$ and the total charge on the edge $T_i$. Then

$$D_i=F_i-A_i,\qquad D_{i+1}=F_i-A_i+T_i .$$

The second relation, written for edge $i-1$, gives $D_i=F_{i-1}-A_{i-1}+T_{i-1}$. Equating the two expressions for $D_i$ yields

$$F_i-F_{i-1}=A_i+(T_{i-1}-A_{i-1})\equiv q_i .$$

Charge at $y$ is thus shared between the nodes: a fraction $w_i(y)$ goes to the left one and $1-w_i(y)$ to the right one.

This is still box integration. At a box face $x_f$ on edge $i$ the true flux is $D(x_f)=F_i-A_i+Q_i(x_f)$. When the fluxes through both faces are balanced against the charge between them, the terms $Q$ cancel and the same equation remains.

The true potential satisfies these equations at the nodes. They have one solution: the difference of two solutions has equal flux $F$ on all edges and zero end potentials, so $FR=0$, $F=0$, and the difference vanishes. The nodal potentials are therefore exact for given charge, however coarse the mesh, if the integrals are exact.

I tested this with $\varepsilon=1+x^2$, $\phi=\sin2x+x^2$ and the charge that follows from them, on the uneven nodes 0, 0.3, 0.45, 1.1 and 1.5. The largest nodal error was $1.1\times10^{-16}$, which is rounding.

**The sharp interface.** Let $\sigma$ sit at the interface and a uniform $\rho$ fill the second material. At the interface $w=(b/\varepsilon_2)/R_i$. At distance $s$ beyond it, $w=(b-s)/(\varepsilon_2R_i)$. Therefore

$$A_i=\frac1{R_i}\left(\frac{\sigma b}{\varepsilon_2}+\frac{\rho b^2}{2\varepsilon_2}\right),\qquad D_-=F_i-A_i,\qquad D_+=D_-+\sigma .$$

**Limits.** For $\varepsilon_1=\varepsilon_2$ the sheet is shared as $b/h$ to $a/h$, which is linear interpolation. For $a=0$ the uniform charge is halved. For $\varepsilon_2\to\infty$ the right node receives everything, because it is at the same potential as the interface.

The interface potential $\phi_I$ follows from the two partial drops. With $C_1=\varepsilon_1/a$ and $C_2=\varepsilon_2/b$, the first gives $D_-=C_1(\phi_i-\phi_I)$. In the second material the mean displacement is $D_++\rho b/2=C_2(\phi_I-\phi_{i+1})$. Subtracting and using $D_+-D_-=\sigma$,

$$\phi_I=\frac{C_1\phi_i+C_2\phi_{i+1}+\sigma+\rho b/2}{C_1+C_2}.$$

## Stage 4: the transistor stack

The section lies under a Schottky source contact. The potential is $-2$ V at the gate plane and 0 at the source plane; this difference includes the work-function difference. The IGZO is taken as depleted, with $10^{17}$ donors per cm³, or 0.04807 µC/cm² over the layer. The interface carries $5\times10^{11}$ positive charges per cm², so $\sigma=0.08011$ µC/cm². In these units $\varepsilon_0=0.8854$ µC/cm² per V/nm.

On the interface edge the sheet share of the left node is $0.5/0.8205=0.6094$. The donor charge on this edge is $0.04807\times5/30=0.00801$ µC/cm², of which the left node receives $0.5\times0.609$. Hence

$$A_i=0.6094\,(0.08011+0.00401)=0.0513\ \text{µC/cm}^2 .$$

Solving the box equations gives $-0.60833$ V and $-0.41831$ V at the two nodes, so

$$F_i=0.8854\times\frac{-0.60833+0.41831}{0.8205}=-0.2050\ \text{µC/cm}^2 .$$

The one-sided values are

$$D_-=-0.2050-0.0513=-0.2563,\qquad D_+=-0.2563+0.0801=-0.1762\ \text{µC/cm}^2 .$$

The oxide value is $-4.48\times10^{-5}\,e/\text{bohr}^2$. The edge flux itself equals neither side; it lies between them, as this weighted mean does here.

The oxide displacement can be found without a mesh. With layer thicknesses $t_1,t_2$, integrating $D/\varepsilon$ through the stack gives

$$\phi_0-\phi_N=D_-R+\frac{\sigma t_2+\rho t_2^2/2}{\varepsilon_2}.$$

The first contribution to $D_-$ is the charge-free value, $-2\times0.8854/8.128=-0.2179$ µC/cm². The charge adds $-(0.08011\times3+0.04807\times1.5)/8.128=-0.0384$ µC/cm². The sum is again $-0.2563$ µC/cm². At the nodes, the box potentials differ from the piecewise polynomial that satisfies the interface conditions by at most $2.2\times10^{-16}$ V.

The interface potential is $-0.516$ V. The field is $-0.74$ MV/cm in the oxide and $-0.20$ MV/cm in the IGZO at the interface.

## Stage 5: charge assigned by midpoint boxes

A simpler rule gives each node the charge between the midpoints of its neighbouring edges. Suppose this puts an excess $\delta$ on the left node of the interface edge and removes it from the right node, both nodes being interior. From $F_k-F_{k-1}=q_k$, all other edge fluxes change by a common $c$, while the interface edge changes by $c+\delta$. The total potential drop is fixed:

$$cR+\delta R_i=0,\qquad c=-\delta\,\frac{R_i}{R}.$$

On edges within one material, uniform charge is halved by both rules, so no further error arises.

The edge midpoint is 3.125 nm from the left node, beyond the interface. The left box therefore takes all of $\sigma$ and 1.875 nm of donor charge, together 0.0831 µC/cm². The excess is $\delta=0.0831-0.0513=0.0319$ µC/cm², before rounding of the terms, and

$$c=-0.0319\times\frac{0.8205}{8.128}=-0.0032\ \text{µC/cm}^2 .$$

This makes the oxide displacement 1.25% too large in magnitude, even though the permittivity average is right.

At fixed $a/h$, the misplaced part of a sheet does not shrink with $h$, while $R_i$ does: the error is of first order. For volume charge $\delta$ also shrinks as $h$, giving second order. Separate solutions with 38 and 78 cells, which keep $a/h=0.2$, gave orders 1.000 and 2.000.

## Stage 6: leaving the planar case

**Variation along a flat interface.** Let $\phi=X(x)\sin qy$, without charge. Poisson's equation becomes

$$(-\varepsilon X')'=-q^2\varepsilon X .$$

The lateral variation acts on the normal problem as a volume charge $-q^2\varepsilon X$. On the transverse faces the two materials lie side by side under nearly the same tangential field, so their contributions add in proportion to length: there the arithmetic average is appropriate.

The effective charge is now lumped with the nodal value of $X$. In a regular box the lumping error is of order $h^3$, and about $1/h$ boxes accumulate it to $h^2$. On the interface edge a charge of order $h$ is misplaced, and the factor $R_i/R$ makes this $h^2$ as well. The net charge error there is also of order $h^2$. The expected leading order is two, and the nodal exactness is lost.

For relative permittivities 3.9 and 10, unit thickness, the interface at 0.4, $q=3$, $X(0)=1$ and $X(1)=0$, the largest nodal error was compared with the hyperbolic solution. Between 158 and 318 cells its order was 1.99. With the length-weighted arithmetic average on the normal edges instead, it was 1.00.

**A tilted interface.** Let the interface normal make an angle $\alpha$ with the edge: $\mathbf n=(\cos\alpha,\sin\alpha)$, $\mathbf t=(-\sin\alpha,\cos\alpha)$. Without sheet charge, $D_n$ and $E_t$ are continuous, and

$$D_x=D_n\cos\alpha-\varepsilon E_t\sin\alpha .$$

The component along the edge therefore jumps by $-(\varepsilon_2-\varepsilon_1)E_t\sin\alpha$. No single edge flux can equal both values unless this jump vanishes.

Take $D_n=-0.2563$ µC/cm², $E_t=0.1$ MV/cm and $\alpha=30^\circ$, with the same $a$ and $b$. Then $D_x$ is $-0.2392$ µC/cm² in the oxide and $-0.2662$ in the IGZO. The harmonic edge flux is $0.3906(-0.2392)+0.6094(-0.2662)=-0.2557$ µC/cm², their weighted mean. Refinement at fixed $a/h$ leaves this local difference unchanged. The convergence of a full two-dimensional solution with tilted interfaces is not settled by this calculation.

## The model beside a real device

The layer thicknesses, permittivities and charge densities are rough typical values for an oxide transistor at 300 K. The interface charge is held fixed here, although real traps fill and empty with bias. The sheet contributes $0.08011\times3/8.128=0.030$ µC/cm² to the magnitude of the oxide displacement, so removing it would lower that magnitude by about 12%. Raising the IGZO permittivity from 10 to 12 raises the charge-free displacement by 6.6%. Moving the interface by 0.5 nm at fixed total thickness changes it by about 1%, and grading $\varepsilon$ linearly over 1 nm by 0.3%. For the charged stack, the closed formula of Stage 4 gives 3.9% for the permittivity change and 1.3% for the interface shift.

Depletion is consistent with the assumed 0.7 eV source barrier. An upper estimate of the free-electron density 1 nm from the source is $3.5\times10^7$ cm⁻³, with the image attraction at that distance (0.036 eV for the static permittivity; a smaller permittivity would give more) included and the electrostatic potential there, which reduces the density, left out; filled tail states, for an assumed $10^{20}$ per cm³ and eV at the band edge and a slope of 13 meV, estimated at the full barrier without the image term, hold about $5\times10^6$ cm⁻³. Both are far below the donor density. The tail figure depends steeply on the slope: at 100 meV the same edge density would hold about $10^{16}$ cm⁻³, which is no longer negligible. For an assumed $10^{16}$ deep states per cm³ and eV, those that the Fermi level crosses between the source and the interface amount to about 5% of the donor density. The mean donor spacing, about 22 nm, is comparable with the layer thickness, so uniform $\rho$ describes a lateral average; in bulk IGZO one ion would produce about 13 mV at half that spacing, while in this stack the two metal planes lower the value and the oxide, with its smaller permittivity, raises it, so the net value depends on the depth of the ion. The oxide field is some 13 times below a rough breakdown field of 10 MV/cm, and the estimated tunnelling factor through the full oxide, $e^{-207}$ for an assumed barrier of 3.2 eV and a mass of 0.42 electron masses, is negligible. Defect-assisted leakage is left out.

The effects of the interface charge and of the IGZO permittivity exceed the 1.25% error of midpoint charge assignment on this coarse mesh; that of the interface shift is comparable with it, and that of the grading is smaller. That error is nevertheless systematic: it depends on where the interface falls within its cell. For the sheet, $\delta R_i$ is $\sigma a/\varepsilon_1$ when $a<h/2$ and $-\sigma b/\varepsilon_2$ when $a>h/2$, so on this mesh the error rises to about $+3\%$ and jumps to about $-1.2\%$ as the interface crosses the edge midpoint, and a thickness sweep on a fixed mesh can mix it with the physical trend. The remaining nodal values are in the numerical output below.

## Calculated quantities

```
SiO2: 20 nm, eps_r 3.9; IGZO: 30 nm, eps_r 10.0
gate potential -2.0 V, source potential 0.0 V
donors 1.0e+17 cm^-3, whole layer 0.04807 uC/cm2
interface charge 5.0e+11 e/cm2 = 0.08011 uC/cm2
cells 8, spacing 6.25 nm, interface edge index 3
interface distances a 1.25 nm, b 5.00 nm
weighted harmonic eps_r 7.6172
edge R*eps0 0.8205 nm, total 8.1282 nm
sheet-charge share of left node 0.6094
edge charge: left 0.05126, total 0.08812 uC/cm2
node: x (nm), box potential (V), matched potential (V)
  0: 0.00, -2.00000, -2.00000
  1: 6.25, -1.53611, -1.53611
  2: 12.50, -1.07222, -1.07222
  3: 18.75, -0.60833, -0.60833
  4: 25.00, -0.41831, -0.41831
  5: 31.25, -0.30313, -0.30313
  6: 37.50, -0.19502, -0.19502
  7: 43.75, -0.09398, -0.09398
  8: 50.00, 0.00000, 0.00000
largest nodal difference 2.2e-16 V
smooth-eps test, largest nodal error 1.1e-16 (no unit)
interface-edge flux F -0.20504 uC/cm2
D oxide side -0.25630, IGZO side -0.17619 uC/cm2
D oxide side in atomic units -4.4796e-05 e/bohr^2
D at source -0.12813 uC/cm2
interface potential -0.51555 V
field: SiO2 -0.7422, IGZO at interface -0.1990, at source -0.1447 MV/cm
charge-free D -0.21786 uC/cm2
equal-weight harmonic: eps_r 5.6115, charge-free D error -3.48 %
length-weighted arithmetic: eps_r 8.7800, charge-free D error +1.36 %
equal-weight arithmetic: eps_r 6.9500, charge-free D error -0.96 %
midpoint boxes: oxide D error -0.00322 uC/cm2 = +1.25 %
midpoint-box order: sheet 1.000, volume 2.000
lateral variation order: harmonic 1.994, arithmetic 0.998
tilt 30 deg, tangential field 0.1 MV/cm
tilted D_x: SiO2 -0.23923, IGZO -0.26623, edge flux -0.25568 uC/cm2
IGZO eps_r 12 instead of 10: charge-free D +6.55 %
1 nm linear grading: charge-free D +0.29 %
interface moved 0.5 nm, same total thickness: -0.95 %
T 300 K, source barrier 0.7 eV, mass 0.34 m_e, Nc 4.97e+18 cm^-3
image attraction 1 nm from source 0.0360 eV
free electrons there, upper estimate 3.48e+07 cm^-3
tail: 1e+20 /cm3/eV, slope 0.013 eV, filled 4.55e+06 cm^-3
deep states 1e+16 /cm3/eV: up to 5.2 % of donor density
gap 3.1 eV; Fermi level above valence edge at interface 1.884 eV
donor spacing 21.5 nm, one-ion potential at half spacing 13.4 mV
oxide barrier 3.2 eV, mass 0.42 m_e: tunnelling factor exp(-207)
rough breakdown field 10 MV/cm, margin factor 13.5
```
